# Sheet Resistance of a Partly Activated Doped Silicon Layer

## Problem

A silicon layer 20 nm thick is doped with arsenic. Chemical analysis, which counts every arsenic atom whatever its bonding, gives a uniform concentration $C=2\times10^{20}\ \mathrm{cm^{-3}}$. Half of the atoms sit on lattice sites and give one free electron each. The other half are bound in clusters and give none. The electron mobility in this layer is $\mu=80\ \mathrm{cm^2/(V\,s)}$. The layer lies on a p-type substrate, and the current stays in the layer.

1. What is the sheet resistance?
2. Which effects left out of the simple calculation could shift the answer noticeably?

Sheet resistance, written $R_s$, is the resistance of a square of the layer measured between two opposite edges. Its unit is the ohm; "per square" is added as a reminder of the geometry.

## A tempting solution

Each arsenic atom has one valence electron more than silicon, so one may take the electron density to be the arsenic concentration. The conductivity would then be $qC\mu$, with $q$ the elementary charge, and for thickness $t$

$$
R_s\overset{?}{=}\frac{1}{qC\mu t}.
$$

With $t=20\ \mathrm{nm}=2.0\times10^{-6}\ \mathrm{cm}$ this gives

$$
\frac{1}{(1.602\times10^{-19})(2\times10^{20})(80)(2.0\times10^{-6})}\ \Omega
\approx 195\ \Omega .
$$

The units are right and the arithmetic is right. The answer is wrong.

## Where it fails

The fault is the replacement of the density of free electrons by the density of arsenic atoms. Conductivity counts charges that can drift. An arsenic atom in a cluster has its extra electron bound there, so the atom is counted in $C$ but supplies no carrier.

Let $n$ be the density of free electrons, called the active density. The active fraction is

$$
f=\frac{n}{C}=\frac12,
\qquad
n=fC=1\times10^{20}\ \mathrm{cm^{-3}} .
$$

The tempting formula contains $C=n/f$ in its denominator, so its result is $f$ times the correct one. Here it is too low by a factor of two.

Nor is 195 Ω a prediction for the same layer after all clusters have been dissolved. That would need the mobility of the fully activated layer. Dissolving clusters changes the number and charge of the scattering centres, and the problem gives the mobility only for the layer as it stands.

## The right solution

### From drift to conductivity

Apply a weak electric field of magnitude $E$ along the layer. The electrons keep their rapid random motion and acquire a mean drift speed

$$
v=\mu E .
$$

This defines the mobility. The field is weak when $\mu$ does not depend on $E$.

Consider a plane of area $A$ perpendicular to the drift. In a time $\Delta t$, the drift carries across it the electrons contained in a slab of length $v\,\Delta t$. Their number is $nAv\,\Delta t$. In a uniform layer the random motion takes equal numbers across in both directions and adds no net current. The magnitude of the current density is therefore

$$
J=\frac{q\,(nAv\,\Delta t)}{A\,\Delta t}=qnv=qn\mu E .
$$

Electrons are negative and drift against the field, but a negative charge moving backwards is a current along the field. The two signs cancel, and the conductivity $\sigma=J/E$ is positive:

$$
\sigma=qn\mu .
$$

### From conductivity to a square

Take a strip of length $L$, width $W$ and thickness $t$, with contacts covering its two end faces. A voltage $U$ produces the field $E=U/L$. The current passes through the area $Wt$, so

$$
I=\sigma E\,Wt=\sigma\frac{U}{L}Wt,
\qquad
R=\frac{U}{I}=\frac{1}{\sigma t}\,\frac{L}{W}.
$$

For a square $L=W$, and the size drops out:

$$
R_s=\frac{1}{\sigma t}=\frac{1}{qn\mu t}.
$$

A larger square has a longer path and a proportionally wider one. A strip of other shape has $R=R_sL/W$, where $L/W$ is the number of squares in line.

### The number

The conductivity is

$$
\sigma=(1.6022\times10^{-19}\ \mathrm{C})(1\times10^{20}\ \mathrm{cm^{-3}})(80\ \mathrm{cm^2/(V\,s)})
=1282\ \mathrm{S/cm}.
$$

Multiplication by the thickness gives the sheet conductance,

$$
\sigma t=(1282\ \mathrm{S/cm})(2.0\times10^{-6}\ \mathrm{cm})
=2.56\times10^{-3}\ \mathrm{S},
$$

and its reciprocal is

$$
R_s\approx 390\ \Omega\ \text{per square}.
$$

Three squares in line have a resistance of about 1170 Ω, without the contacts.

## An uneven depth profile

An implanted and annealed layer need not have the flat profile assumed above. Let the free-electron density $n(z)$ and the mobility $\mu(z)$ vary with depth $z$, but not along the layer. With contacts over the full end faces, the applied field $U/L$ is the same at every depth. Uneven doping also creates a vertical built-in field, but in equilibrium its drift current is balanced by diffusion, so no net current flows vertically. The thin sublayers conduct side by side.

A sublayer of thickness $dz$ contributes the sheet conductance $q\mu(z)n(z)\,dz$. Conductances in parallel add:

$$
\frac{1}{R_s}=q\int_0^t\mu(z)\,n(z)\,dz .
$$

If the mobility is the same at all depths, it comes out of the integral:

$$
\frac{1}{R_s}=q\mu N_s,
\qquad
N_s=\int_0^t n(z)\,dz .
$$

The sheet density $N_s$ is the number of free electrons per unit area. For the uniform layer $N_s=nt=2\times10^{14}\ \mathrm{cm^{-2}}$. Now let the density fall linearly from $1.9n$ at the top to $0.1n$ at the bottom. Then

$$
N_s=n\int_0^t\left(1.9-1.8\frac{z}{t}\right)dz
=nt\,(1.9-0.9)=nt .
$$

The sheet resistance is again 390 Ω, if the mobility is held at 80 cm²/(V s) throughout.

When the mobility varies too, write $n=\bar n+\delta n$ and $\mu=\bar\mu+\delta\mu$, where bars denote depth averages and the deviations average to zero. The two terms with a single deviation vanish on averaging, which leaves

$$
\overline{n\mu}=\bar n\,\bar\mu+\overline{\delta n\,\delta\mu}.
$$

If the mobility is low where the density is high, the last term is negative. The resistance is then higher than the product of the two averages suggests.

## What a resistance says about activation

The relation can be turned round to find the active fraction from a measured resistance:

$$
f=\frac{n}{C}=\frac{1}{q\mu t\,C\,R_s}.
$$

This needs a separate value of the mobility. The resistance alone fixes the product $\mu N_s$: a layer with half the electrons and twice the mobility has the same $R_s$. If the assumed mobility is 10% too high, the inferred active fraction is too low by the factor $1/1.1$, or about 9%. For a uniform layer, a Hall measurement can supply the missing information, because it responds to carrier density and mobility in a different combination. The density it gives is approximate: it depends on a numerical factor set by the scattering, and in an uneven layer the more mobile electrons count more strongly.

## Effects left out

The estimates below are separate scenarios. Their inputs are rough, and the shifts should not simply be added.

### A depleted surface

Charge trapped at a bare surface can repel electrons from the top of the layer. Let the electrostatic potential $\psi$ rise by $V=0.5\ \mathrm{V}$ from the surface into the layer, a value assumed here for a surface with many traps. First assume that no electrons remain down to a depth $d$, and that the layer is neutral below it. The active donors, of density $n$, leave a positive charge density $qn$ in the depleted part. With permittivity $\varepsilon$, Poisson's equation is

$$
\frac{d^2\psi}{dz^2}=-\frac{qn}{\varepsilon},\qquad 0<z<d .
$$

The field vanishes at $z=d$, so one integration gives

$$
\frac{d\psi}{dz}=\frac{qn}{\varepsilon}(d-z).
$$

Integrating again from $0$ to $d$ gives the total rise:

$$
V=\frac{qn\,d^2}{2\varepsilon},
\qquad
d=\sqrt{\frac{2\varepsilon V}{qn}} .
$$

With a relative permittivity of 11.7 for silicon, $d=2.54\ \mathrm{nm}$. This is $2.54/20=12.7\%$ of the layer.

The sharp edge is an approximation, since some electrons remain where the potential has fallen only slightly. To include them, let $\varphi(z)$ be the amount by which the potential lies below its value deep in the layer, and let $n_e(\varphi)$ be the local electron density. Then

$$
\frac{d^2\varphi}{dz^2}=\frac{q}{\varepsilon}\,[n-n_e(\varphi)] .
$$

Multiply by $d\varphi/dz$. The left side becomes the derivative of $\tfrac12(d\varphi/dz)^2$. Integrate from the surface, where $\varphi=V$ and the slope has magnitude $F_s$, to the neutral interior, where $\varphi$ and its slope vanish:

$$
F_s^2=\frac{2q}{\varepsilon}\int_0^V[n-n_e(\varphi)]\,d\varphi .
$$

Integrating Poisson's equation once over depth shows that the number of electrons missing per unit area is $\varepsilon F_s/q$. Setting $n_e=0$ recovers the previous result, $nd$. A positive $n_e$ reduces the integral and hence the loss.

At this doping the electron gas is degenerate, so $n_e(\varphi)$ must come from Fermi–Dirac statistics. I take six equivalent valleys with a rough density-of-states mass of 0.32 free-electron masses each, at 300 K. Requiring the density $n$ in the interior puts the Fermi level 0.066 eV above the band edge. Numerical integration over $\varphi$ then gives a loss of 12.2%, close to the simple estimate. With the mobility held fixed,

$$
R_s\approx\frac{390\ \Omega}{1-0.122}\approx444\ \Omega .
$$

This matters for activation measurements. Anyone who reads 444 Ω as the resistance of an undepleted 20 nm layer, with the same mobility, would infer an active fraction of $0.50\times390/444\approx0.44$. The missing electrons would be blamed on clusters, although the surface removed them.

Such a loss requires about $2.4\times10^{13}$ trapped electrons per cm² at the surface. A surface with fewer available traps cannot sustain a bending of 0.5 V at this doping, and it removes fewer electrons.

A good oxide changes the picture. If the interface holds a rough $1\times10^{12}$ negative elementary charges per cm², it repels as many electrons. That is $10^{12}/(2\times10^{14})=0.5\%$ of the total.

### Depletion at the substrate

The junction below the layer also removes electrons. Let the substrate have acceptor density $N_A=1\times10^{18}\ \mathrm{cm^{-3}}$, and let the junction voltage be $V_j=1.0\ \mathrm{V}$, both rough values. If the depleted depths are $x_n$ in the layer and $x_p$ in the substrate, charge balance requires

$$
nx_n=N_Ax_p .
$$

By the result above, the voltage across each side is $q$ times its doping times its squared depth, divided by $2\varepsilon$. The ratio of the two voltages is

$$
\frac{V_n}{V_p}=\frac{nx_n^2}{N_Ax_p^2}=\frac{x_n}{x_p}=\frac{N_A}{n}=0.01 .
$$

The sharp-edge formula is crude on the layer side, where $x_n$ is only about 0.36 nm. The electron density does not fall to zero there, and some electrons spill a short way into the substrate. With both effects included through Fermi–Dirac statistics, the ratio is about 0.05. Nearly the whole voltage still falls in the substrate, and the net number of electrons lost per unit area is

$$
nx_n=N_Ax_p\approx N_A\sqrt{\frac{2\varepsilon V_j}{qN_A}}
=\sqrt{\frac{2\varepsilon N_AV_j}{q}} .
$$

This is 1.8% of the sheet density. The loss is much smaller than at the bare surface because it varies as the square root of doping times voltage, and the relevant doping is now that of the substrate.

### Scattering at the faces

If 80 cm²/(V s) was measured on this layer, scattering at its faces is already included. If it was taken from thick material of the same doping, a correction may be needed.

To estimate it, treat the electrons as a degenerate gas at zero temperature in six isotropic valleys. Each valley holds $n/6$ electrons in a sphere of radius $k_F$ in wave-vector space. With two spin states,

$$
\frac n6=\frac{2}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2},
\qquad
k_F=\left(\frac{3\pi^2n}{6}\right)^{1/3}=0.790\ \mathrm{nm^{-1}} .
$$

For effective mass $m$ and mean collision time $\tau$, the mobility is $\mu=q\tau/m$ and the Fermi speed is $v_F=\hbar k_F/m$. The mean free path is therefore

$$
\ell=v_F\tau=\frac{\hbar k_F}{m}\,\frac{m\mu}{q}=\frac{\hbar k_F\mu}{q}\approx4.2\ \mathrm{nm}.
$$

Suppose that both faces scatter diffusely, so that an electron leaves a face with no memory of its drift. Let $u$ be the cosine of the angle between its velocity and the normal. At distance $z$ from the face it left, it has travelled for a time $s=z/(v_Fu)$. The mean time since its last collision, with the face or in the bulk, is

$$
\int_0^s e^{-t'/\tau}\,dt'=\tau\left(1-e^{-z/(\ell u)}\right),
$$

because $e^{-t'/\tau}$ is the probability of having had no bulk collision during the past time $t'$. The field has acted for this time instead of $\tau$, so the fraction $e^{-z/(\ell u)}$ of the usual response is missing. Its average over depth is

$$
\frac1t\int_0^t e^{-z/(\ell u)}\,dz
=\frac{\ell u}{t}\left(1-e^{-t/(\ell u)}\right)\approx\frac{\ell u}{t},
\qquad \ell\ll t .
$$

Directions must be weighted by the square of the velocity component along the field: one factor comes from the energy gained from the field, the other from the current carried. Averaged around the normal, this weight is proportional to $1-u^2$. Normalized on $0<u<1$ it is $\tfrac32(1-u^2)$, so the relative loss of conductivity is

$$
\frac{3\ell}{2t}\int_0^1(1-u^2)u\,du
=\frac{3\ell}{2t}\left(\frac12-\frac14\right)
=\frac{3\ell}{8t}\approx7.8\% .
$$

The resistance rises to about 423 Ω. If the lower face, a smooth junction barrier, reflects electrons without disturbing their drift, the loss is about half as large for $\ell\ll t$. The estimate leaves out the ellipsoidal shape of silicon's valleys and the thermal spread of electron energies, so it gives a size rather than a precise correction.

### Temperature

Heavily doped silicon usually becomes somewhat more resistive on warming. The coefficient depends on the doping and the layer. If it is 0.001 per kelvin, a rise of 60 K gives

$$
R_s\approx390\ \Omega\times(1+0.001\times60)\approx413\ \Omega .
$$

## Comparison with a real layer

The chosen values lie in the rough range of shallow arsenic- or phosphorus-doped source and drain extensions in silicon transistors: active densities around $10^{20}\ \mathrm{cm^{-3}}$, depths of some tens of nanometres and mobilities of several tens of cm²/(V s). The flat profile is an idealization. The formula for $R_s$ still holds if $nt$ is replaced by the true sheet density and the mobility by its electron-weighted average, but the loss caused by a given band bending at the surface depends on the doping near that surface. The condition of the surface can matter too. For the numbers used here, a bare surface that traps $2.4\times10^{13}$ electrons per cm² raises the resistance from 390 to about 444 Ω, while a well-passivated one changes it by about half a percent. Contact resistance in a device comes on top and is not part of $R_s$.
